# Hyperfine leakage in Pauli spin blockade: a four-state model

## The transport cycle

Two quantum dots in series pass current through the charge cycle (0,1) → (1,1) → (0,2) → (0,1), where the pair gives the electron numbers of the left and right dot. The bias is set so that (0,2) is reachable as a spin singlet and its triplet lies out of reach. A (1,1) pair therefore moves on through its singlet component. A pair in a pure triplet is stuck, which is Pauli spin blockade. Nuclear spins rotate the two electron spins differently and lift the blockade.

The model rests on these premises:

- The (1,1) singlet $|S\rangle$ escapes to (0,2) at the rate $\Gamma_S$. The exchange energy $J$ lowers it relative to the triplets.
- After each escape, the remaining steps are fast compared with the stay in (1,1), and they reload the four (1,1) spin states with probability 1/4 each and no coherence.
- The nuclei stand still during one stay and act as a classical Overhauser field on each dot.
- There is no other spin relaxation, no cotunnelling and no spin-orbit coupling.

One electron passes per cycle. With the mean stay $\tau$ and elementary charge $e>0$, the current magnitude is $I=e/\tau$.

The total field on a dot is the applied field plus its Overhauser field. Write it as an energy vector, $\mathbf E_{L,R}=g\mu_B\mathbf B_{L,R}$, with lengths $E_L$, $E_R$ and angle $\theta$ between the vectors. The spin Hamiltonian is

$$H_0=\tfrac12\left(\mathbf E_L\cdot\boldsymbol\sigma_L+\mathbf E_R\cdot\boldsymbol\sigma_R\right)-J|S\rangle\langle S| .$$

## The general statement from four rates

Let $J$ and $\hbar\Gamma_S$ be small compared with all spacings of the four field levels. The eigenstates are then products, each spin parallel or antiparallel to its own field. Two states have equal orientations relative to their fields, and two have opposite ones. Their singlet weights are

$$w_{\rm equal}=\frac{1-\cos\theta}{4},\qquad w_{\rm opposite}=\frac{1+\cos\theta}{4}.$$

First-order perturbation theory gives each state the escape rate $w\,\Gamma_S$. The stay is the average of the four lifetimes, so

$$\tau=\frac{1}{4\Gamma_S}\left(\frac{8}{1-\cos\theta}+\frac{8}{1+\cos\theta}\right)=\frac{4}{\Gamma_S\sin^2\theta},\qquad I=\frac{e\Gamma_S}{4}\sin^2\theta .$$

The average is over lifetimes, not over rates: the slowest state holds up the current.

## The same four states as a chain

The model can be solved without assuming small $J$ or $\hbar\Gamma_S$. Define three triplets by $|T_k\rangle=\sigma_{L,k}|S\rangle$, with $k=x,y,z$. Put the $z$ axis along $\mathbf E_L+\mathbf E_R$ and the $x$ axis along the part of $\mathbf E_L-\mathbf E_R$ perpendicular to it. In the order $|T_z\rangle,\ |S\rangle,\ |T_x\rangle,\ i|T_y\rangle$, the Hamiltonian becomes a four-site chain:

$$H_0=\begin{pmatrix}0&a&0&0\\a&-J&b&0\\0&b&0&c\\0&0&c&0\end{pmatrix},$$

$$c=\frac{|\mathbf E_L+\mathbf E_R|}{2},\qquad a=\frac{E_L^2-E_R^2}{4c},\qquad b=\frac{E_LE_R\sin\theta}{2c}.$$

Escape acts on site 2 alone. With $\gamma=\hbar\Gamma_S$, the decaying pair follows $H=H_0-\tfrac{i}{2}\gamma|S\rangle\langle S|$ and $i\hbar\dot\rho=H\rho-\rho H^\dagger$, starting from $\rho(0)=\tfrac14\mathbb 1$.

Take $a$, $b$ and $c$ nonzero. An eigenstate of $H_0$ with no amplitude on site 2 would then have to vanish on every site, so every state decays. Define $Z=\Gamma_S\int_0^\infty\rho\,dt$. Integrating the equation of motion over time gives

$$-i\left(HZ-ZH^\dagger\right)=-\frac{\gamma}{4}\mathbb 1,\qquad \Gamma_S\tau=\operatorname{tr}Z .$$

Because every state decays, this linear equation has one solution. With $D=c^2-a^2-b^2$ and $K^2=J^2+\gamma^2/4$, its diagonal is

$$Z_{11}=1+\frac{K^2}{4a^2}-\frac{D}{2c^2},\qquad Z_{22}=1,$$

$$Z_{33}=1+\frac{K^2}{2b^2}+\frac{D(c^2-a^2)}{2b^2c^2},\qquad Z_{44}=Z_{33}-\frac{D}{2c^2}.$$

The entries above the diagonal are

$$Z_{12}=\frac{J+i\gamma/2}{4a},\quad Z_{23}=\frac{J-i\gamma/2}{2b},\quad Z_{24}=\frac{D}{2bc},\quad Z_{13}=\frac{a}{c}Z_{24},$$

$$Z_{14}=\frac{aZ_{23}-bZ_{12}}{c},\qquad Z_{34}=\frac{J(4c^2-4a^2-b^2)}{4b^2c}-\frac{i\gamma}{8c},$$

and those below are their complex conjugates. Substitution confirms the equation element by element. The trace is

$$\Gamma_S\tau=4+\frac{D^2}{b^2c^2}+K^2\left(\frac{1}{4a^2}+\frac{1}{b^2}\right).$$

Since $D=\mathbf E_L\cdot\mathbf E_R$ and $bc=\tfrac12E_LE_R\sin\theta$, the first two terms sum to $4+4\cot^2\theta=4/\sin^2\theta$. Hence

$$I=\frac{e\Gamma_S}{4}\,\frac{\sin^2\theta}{1+\delta},\qquad \delta=K^2c^2\left[\frac{\sin^2\theta}{(E_L^2-E_R^2)^2}+\frac{1}{E_L^2E_R^2}\right].$$

This is the closed solution of the four-state model. The general statement is its limit $\delta\to0$. Since $\delta>0$, the rate formula is an upper bound on the model current.

The first term in the bracket adds a condition on the field lengths. If $E_L=E_R$ with $c\ne0$, then $a=0$ and $|T_z\rangle$ is cut off from the chain. The pair is eventually loaded into this state and stays there, so the steady current is zero, even though both fields may be far larger than $J$. Large fields must therefore also differ enough in length for $\delta$ to be small.

## Numbers for one nuclear configuration

Consider a model double dot of the GaAs kind. Its assumed parameters are a g-factor of 0.4, a singlet escape rate of 10⁷ $\mathrm{s^{-1}}$ and an exchange energy of 10⁻⁸ eV. The left field is assumed to be 5 mT and the angle $\theta=\pi/3$. Two assumed right fields show the two cases.

| Right field (mT) | Rate formula (fA) | $\delta$ | Four-state current (fA) |
|---|---|---|---|
| 3 | 300 | 0.0187 | 295 |
| 4.9 | 300 | 2.91 | 76.8 |

The angle is the same in both rows, so the rate formula gives the same current. In the second row the nearly equal field lengths make $\delta$ larger than 1, and the four-state current is less than half the rate value.

## Averaging over the nuclei

Let each Overhauser component be Gaussian with zero mean and rms value $B_N$, independent between components and dots. Let $B$ be the applied field and $x=B/B_N$. At fixed $x$, let $K/(g\mu_BB_N)\to0$. Then $\delta\to0$ except for configurations of zero probability. As the current stays below the rate formula, its average tends to the average of that formula.

Let $p$ be the mean squared component, perpendicular to the applied field, of the unit vector along one local field. By rotation symmetry about the applied field, the second-moment matrix of this unit vector is $\mathrm{diag}(p/2,\,p/2,\,1-p)$. The two dots are independent, so

$$\langle\sin^2\theta\rangle=1-2\left(\frac p2\right)^2-(1-p)^2=2p-\frac{3p^2}{2},\qquad \langle I\rangle=e\Gamma_S\left(\frac p2-\frac{3p^2}{8}\right).$$

To find $p$, measure the local field in units of $B_N$ and call its length $r$. Writing $1/r^2=\int_0^\infty e^{-ur^2}du$, doing the Gaussian averages and substituting $v=(1+2u)^{-1/2}$ gives

$$p=2\int_0^1v^2e^{-x^2(1-v^2)/2}\,dv .$$

**Zero applied field.** Here $p=2/3$ and $\langle\sin^2\theta\rangle=2/3$, so

$$\langle I\rangle=\frac{e\Gamma_S}{6}.$$

**Large applied field.** Integration by parts gives $p=2(1-F)/x^2$ with $F=\int_0^1e^{-x^2(1-v^2)/2}dv$. As $x\to\infty$, $F\to0$ and $p\to2/x^2$. Thus

$$\langle I\rangle\to e\Gamma_S\frac{B_N^2}{B^2}.$$

The geometry gives the same factor. The angle is the difference of the transverse Overhauser fields divided by $B$. Two transverse components, each with difference variance $2B_N^2$, give $\langle\theta^2\rangle=4B_N^2/B^2$, and the prefactor 1/4 cancels the 4.

## From the number of nuclei to the current

Each dot holds 10⁶ nuclei. In the model they are equally coupled, unpolarised and independent, with an assumed spin of 3/2. Full polarisation would produce an assumed field $B_{\max}$ of 5 T. If one nucleus contributes $b_0m$ along an axis, with $m=\pm1/2,\pm3/2$ equally likely, then $\langle m^2\rangle=5/4$. With $N$ nuclei, $B_{\max}=\tfrac32Nb_0$ and

$$B_N=b_0\sqrt{\frac{5N}{4}}=\frac{\sqrt5}{3}\,\frac{B_{\max}}{\sqrt N}.$$

For large $N$, the central limit theorem supplies the Gaussian distribution used above. The result is $B_N$ = 3.73 mT. With the same escape rate, the averaged currents for $\delta\to0$ are as follows.

| Applied field (mT) | $B/B_N$ | Full average (fA) | Large-field form (fA) |
|---|---|---|---|
| 0 | 0 | 267 | – |
| 5 | 1.34 | 246 | 890 |
| 20 | 5.37 | 50.9 | 55.6 |
| 50 | 13.4 | 8.78 | 8.90 |

At the highest field in the table, the full average divided by the large-field form is 0.986. At the lowest nonzero field this ratio is 0.276, so the large-field form must not be extended down to $B\approx B_N$.

## Reading a leakage curve

In the limit $\delta\to0$, two readings fix both parameters if each is averaged over many nuclear configurations and each configuration lasts for many cycles:

$$\Gamma_S=\frac{6\,I(0)}{e},\qquad B_N=B\sqrt{\frac{I(B)}{6\,I(0)}}\quad(B\gg B_N).$$

Take a made-up reading of 200 fA at zero field and 10 fA at 40 mT. It gives $\Gamma_S$ = 7.49 × 10⁶ $\mathrm{s^{-1}}$ and $B_N$ = 3.65 mT. As a check on the large-field step, the full average with these two values returns 9.79 fA at 40 mT.